# Exact integration of Massoud's time-decaying law for thin silicon oxides

Q: The linear-parabolic law already describes the growth of oxide on silicon. Where does it come from, and why change it?

A: Let $X$ be the oxide thickness. Oxygen molecules dissolve at the outer surface with concentration $C_0$, diffuse through the film with diffusivity $D$, and react at the silicon interface, where their concentration is $C_i$. If the flux $F$ is the same at every depth, and the reaction is first order with rate constant $k$, then

$$F=\frac{D(C_0-C_i)}{X}=kC_i .$$

The second equality gives $C_i=DC_0/(D+kX)$, so $F=kC_i=DC_0/(X+D/k)$. If unit volume of oxide takes up $N$ oxygen molecules, then $N\,dX/dt=F$. Multiplying numerator and denominator by 2,

$$\frac{dX}{dt}=\frac{B}{2X+A},\qquad B=\frac{2DC_0}{N},\qquad A=\frac{2D}{k}.$$

For $X\ll A/2$ the rate is nearly $B/A$, set by the reaction. For $X\gg A/2$ it is nearly $B/(2X)$, set by diffusion.

In dry oxygen the first few tens of nanometres grow faster than this law allows when $A$ and $B$ are taken from thicker films. Massoud's alternative law describes the excess by two terms that decay with time and are added to $B$:

$$\frac{dX}{dt}=\frac{B+K_1e^{-t/\tau_1}+K_2e^{-t/\tau_2}}{2X+A}. \tag{1}$$

Here $t$ is the time since oxidation began, and $X(0)=X_i\ge 0$ is the oxide already present. Temperature and oxygen pressure are constant, so $A$, $B$, $\tau_1$ and $\tau_2$ are positive constants and $K_1$, $K_2$ are non-negative ones. Equation (1) is an empirical law: the exponentials do not follow from the flux argument. They decay with time, not with thickness, so in (1) they act on a thick starting film as well. Values of $K_j$ and $\tau_j$ fitted to growth from a thin starting film should therefore not be used unchanged with a thick $X_i$.

Q: You call $B$ the parabolic constant. If the extra terms are added to it, surely they act on thick films, where diffusion matters, and not on thin ones?

A: $B$ multiplies the whole rate, in both regimes. At fixed $A$, raising $B$ also raises the linear rate $B/A$. At the start, (1) gives

$$\left.\frac{dX}{dt}\right|_{0}=\frac{B+K_1+K_2}{A+2X_i},$$

which is larger than the unmodified rate at the same thickness by the factor $(B+K_1+K_2)/B$.

Holding $A$ fixed is an assumption with content. In the flux argument, a larger $C_0$ would raise $B$ and leave $A$ alone, whereas a larger $D$ would raise both. The algebra of (1) resembles the first case, but that resemblance does not establish a mechanism.

Q: The right side of (1) depends on both $X$ and $t$. Such equations usually need a computer.

A: This one separates, because the dependence on $X$ is a common factor. Multiply (1) by $2X+A$, which is positive:

$$(2X+A)\frac{dX}{dt}=B+K_1e^{-t/\tau_1}+K_2e^{-t/\tau_2}.$$

By the chain rule the left side is a total derivative, since $d(X^2)/dt=2X\,dX/dt$ and $A$ is constant:

$$\frac{d}{dt}\left(X^2+AX\right)=B+K_1e^{-t/\tau_1}+K_2e^{-t/\tau_2}. \tag{2}$$

The thickness no longer appears on the right. Integrate from $0$ to $t$. The left side gives $X^2+AX-(X_i^2+AX_i)$. On the right, the constant gives $Bt$, and each exponential gives

$$K_j\int_0^t e^{-s/\tau_j}\,ds=K_j\left[-\tau_je^{-s/\tau_j}\right]_0^t=K_j\tau_j\left(1-e^{-t/\tau_j}\right),\qquad j=1,2.$$

With $M_0=X_i^2+AX_i$ and $M_j=K_j\tau_j$, the result is

$$X^2+AX=G(t), \tag{3}$$

$$G(t)=M_0+Bt+M_1\left(1-e^{-t/\tau_1}\right)+M_2\left(1-e^{-t/\tau_2}\right).$$

No term has been dropped, so (3) holds at every $t\ge0$ for which (1) holds. Each $M_j$ is an area: the total that one decaying term can ever add to $X^2+AX$. Neither $\hbar$ nor the charge or mass of the electron enters, so the equations read the same in atomic units as in any other consistent set.

Q: A quadratic has two roots. Which one is the oxide?

A: Completing the square in (3) gives $(X+A/2)^2=A^2/4+G$, hence

$$X=-\frac A2\pm\sqrt{\frac{A^2}{4}+G(t)}.$$

Both signs satisfy (1), because differentiating (3) leads back to (2) on either branch. The initial condition decides. At $t=0$,

$$\frac{A^2}{4}+M_0=\left(X_i+\frac A2\right)^2,$$

so the square root is $X_i+A/2$. The upper sign gives $X_i$; the lower gives $-X_i-A$, a negative thickness. Therefore

$$X(t)=\sqrt{\frac{A^2}{4}+G(t)}-\frac A2. \tag{4}$$

For very thin films (4) subtracts two nearly equal numbers. Multiplying and dividing by the sum of the root and $A/2$ turns the numerator into $G$, and a further factor of 2 above and below gives

$$X=\frac{2G}{A+\sqrt{A^2+4G}},$$

which has no such subtraction.

Q: Let me test it at the extremes. What if a decay time is very long, or very short?

A: If $\tau_j\to\infty$ at fixed $K_j$ and $t$, then $1-e^{-t/\tau_j}\to t/\tau_j$, and the term becomes $K_jt$. The parabolic constant is then simply $B+K_j$, as (1) requires. If $\tau_j\to0$ at fixed $K_j$, the term vanishes because $M_j\to0$. If instead $M_j$ is held fixed as $\tau_j\to0$, then $G$ jumps by $M_j$ at the start, as though some oxide had been present from the beginning.

Q: Then give me numbers. I want to see whether the extra terms matter.

A: Consider dry oxidation of lightly doped Si(100) at 1273 K and 760 Torr. The following are rounded, rough typical parameters, not a fit to data:

- $A=300$ nm and $B=250$ nm²/min, so $B/A=0.83$ nm/min
- $K_1=600$ nm²/min with $\tau_1=1.2$ min
- $K_2=350$ nm²/min with $\tau_2=7.5$ min
- $X_i=1.0$ nm

The areas are $M_0=1+300=301$ nm², $M_1=600\times1.2=720$ nm² and $M_2=350\times7.5=2625$ nm². After 20 min the first decaying term is practically spent and has contributed 720 nm². The second has contributed $2625(1-e^{-20/7.5})=2443$ nm². Thus

$$G=301+5000+720+2443=8464\ \text{nm}^2,$$

$$X=\sqrt{150^2+8464}-150=26.0\ \text{nm},$$

or 260 angstrom. Repeating this at other times, with and without the decaying terms and with all else fixed, gives:

| $t$ (min) | $X$ (nm) | $X$ for $K_1=K_2=0$ (nm) | rate from (1) (nm/min) |
|---|---|---|---|
| 1 | 4.2 | 1.8 | 2.65 |
| 5 | 11.4 | 5.1 | 1.36 |
| 20 | 26.0 | 16.7 | 0.78 |
| 60 | 52.8 | 44.4 | 0.62 |

The initial rate is $1200/302=3.97$ nm/min. The rate then falls for two reasons: the numerator of (1) decays and the denominator grows.

Q: The gap between the two thickness columns grows to about 9 nm and then shrinks. Does the enhanced film lose oxide?

A: No, both films keep growing. Let $X_p$ be the thickness for $K_1=K_2=0$. Subtract its quadratic from (3); the terms $M_0$ and $Bt$ cancel. Since $X^2-X_p^2+A(X-X_p)=(X-X_p)(X+X_p+A)$,

$$X-X_p=\frac{M_1(1-e^{-t/\tau_1})+M_2(1-e^{-t/\tau_2})}{X+X_p+A}.$$

The numerator rises and saturates at $M_1+M_2$, while the denominator keeps growing. Once the numerator has nearly saturated, the gap must shrink. The thicker film then grows more slowly because oxygen has farther to diffuse.

Suppose that $t\gg\tau_1,\tau_2$, that both films are much thicker than $A$, and that $Bt$ dominates $G$. Then the ratio of each thickness to $\sqrt{Bt}$ is close to 1, and the gap is close to $(M_1+M_2)/(2\sqrt{Bt})$. With the parameters above this limit is far off: the formula gives 13.7 nm against a true gap of 8.4 nm at 60 min and 4.3 against 4.0 nm at 600 min, and $X/\sqrt{Bt}$ is still 0.89 after 100 h. In this model the early excess is therefore forgotten in thickness, but only slowly, while its contribution to $X^2+AX$ remains.

Q: At 26 nm the film is much thinner than $A$. Why not drop $X^2$ and use a linear formula?

A: The error can be found without a series. Let $g=G-M_0$ be the amount added since the start. Subtracting $M_0=X_i^2+AX_i$ from (3) and factoring as before gives

$$X-X_i=\frac{g}{X+X_i+A}.$$

Replacing $X$ by $X_i$ in the denominator gives the linear estimate $g/(A+2X_i)$. Its ratio to the true growth is

$$\frac{X+X_i+A}{A+2X_i}=1+\frac{X-X_i}{A+2X_i}.$$

The estimate is thus too large whenever the film has grown. At 20 min it gives $8163/302=27.0$ nm of growth, against 25.0 nm from the quadratic. The excess is 8.3% of the true growth. Whether that is acceptable depends on the purpose, but the quadratic costs only one square root.

Q: People also fit thick films with the old law and a shifted time. Does that contradict this one?

A: It is the long-time limit of this one. For $t\gg\tau_1,\tau_2$ both exponentials vanish, and

$$X^2+AX\to B(t+t^*),\qquad t^*=\frac{M_0+M_1+M_2}{B}.$$

Here $t^*=3646/250=14.6$ min. Extrapolating this late curve back to $t=0$ gives an apparent initial thickness $X_0$, which satisfies $X_0^2+AX_0=M_0+M_1+M_2$:

$$X_0=\sqrt{150^2+3646}-150=11.7\ \text{nm}.$$

The real film started at 1.0 nm. Within this law, most of the apparent initial oxide is a record of fast early growth.

The shifted law can also be judged before the exponentials have died. Call its thickness $X_a$. The difference between its quadratic and (3) is $\sum_jM_je^{-t/\tau_j}$, where the sum runs over $j=1,2$, so

$$X_a-X=\frac{\sum_jM_je^{-t/\tau_j}}{X_a+X+A}.$$

At 20 min $X_a=26.5$ nm, about 0.5 nm too thick. At $t=0$ the error is $X_0-X_i=10.7$ nm, so the shifted law is useless for the thinnest films.

Q: A process engineer asks the reverse question: how long for 20 nm? Is that a quadratic too?

A: No. Equation (3) is quadratic in $X$, but in $t$ it mixes a linear term with exponentials. The algebra that gave $X$ does not isolate $t$, so the time is found numerically. For a target $X_T\ge X_i$, the condition is

$$G(t)=X_T^2+AX_T.$$

There is one solution, because $dG/dt\ge B>0$ and $G(0)=M_0$ does not exceed the right side. Since the decaying terms are non-negative, $G\ge M_0+Bt$, which bounds the time:

$$0\le t\le\frac{X_T^2+AX_T-M_0}{B}.$$

For 20 nm the right side of the condition is $400+6000=6400$ nm², and the upper bound is $(6400-301)/250=24.4$ min. A bracketing root search in this interval gives 12.9 min. The upper bound is also the time needed without the decaying terms, so here they roughly halve the process time.

Q: Suppose I stop after 10 min, cool the wafer, and later continue for another 10 min. May I put the measured thickness in as a new $X_i$ and start the clock again?

A: That adds an assumption, because (1) depends explicitly on time. The thickness alone does not fix the later growth; the remaining strength of the decaying terms is needed as well.

Let the two stages last $t_1$ and $t_2$, and write $a_j=e^{-t_1/\tau_j}$ and $b_j=e^{-t_2/\tau_j}$. If nothing decays or recovers during the pause, the second stage starts with amplitudes $K_ja_j$. Each term then contributes, over both stages,

$$M_j(1-a_j)+M_ja_j(1-b_j)=M_j(1-a_jb_j).$$

Since $a_jb_j=e^{-(t_1+t_2)/\tau_j}$, this equals the contribution of one uninterrupted run. If instead the clock is reset, the second stage starts with the full $K_j$. The excess over the uninterrupted run is

$$M_j(1-a_j)+M_j(1-b_j)-M_j(1-a_jb_j)=M_j(1-a_j)(1-b_j).$$

In the example the film is 17.2 nm thick at the pause. Carrying the decayed amplitudes forward gives 26.0 nm at the end. Resetting them adds 2143 nm² to $X^2+AX$ and gives 32.0 nm. The law does not say which choice suits a real interruption; that needs an experiment or a physical model of the decaying terms. Full amplitudes on a thick film are doubtful in any case: with $X_i=100$ nm they would still add 6.0 nm in 20 min, although the excess growth they were meant to describe belongs to the first few tens of nanometres.

Q: How fragile is the integration? Could I add the decaying terms to the rate itself instead of to $B$?

A: You could, but that is another law. Take

$$\frac{dX}{dt}=\frac{B}{2X+A}+C_1e^{-t/\tau_1}+C_2e^{-t/\tau_2}.$$

Multiplication by $2X+A$ now gives

$$\frac{d}{dt}(X^2+AX)=B+(2X+A)\left(C_1e^{-t/\tau_1}+C_2e^{-t/\tau_2}\right).$$

The thickness remains on the right, so the step from (2) to (3) is lost. To compare the laws, choose $C_j=K_j/(A+2X_i)$, which makes their initial rates equal, and keep all other parameters fixed. Numerical integration by a Runge–Kutta method gives 26.5 nm at 20 min, against 26.0 nm. The difference is small here because $2X$ stays well below $A$, so the factor $1/(2X+A)$ changes little.

The method does tolerate other changes. If $A$ is constant, the numerator of (1) may be any non-negative integrable function of time $f(t)$, and then $G=M_0+\int_0^tf(s)\,ds$. If $A$ itself varies, as it does when the temperature changes during growth, then $A(t)\,dX/dt$ is no longer the derivative of $A(t)X$. The quadratic cannot then be carried over unchanged.

Q: A real furnace does not fill with oxygen at once. Can your generalization handle that?

A: Yes, if all three terms in the numerator are assumed proportional to oxygen pressure, $A$ is taken as independent of pressure, and the decay clocks start with the gas flow. Let the pressure rise as $1-e^{-t/t_f}$. Relative to instant filling, $G$ loses the integral of $e^{-t/t_f}$ times the original numerator. For $t$ much longer than $t_f$, the constant term loses $Bt_f$. In each decaying term the exponents add, $1/t_f+1/\tau_j$, so the loss is

$$\Delta G=-Bt_f-\sum_jK_j\frac{t_f\tau_j}{t_f+\tau_j}.$$

With $t_f=0.5$ min this is $-(125+212+164)=-501$ nm². The film at 20 min is 1.4 nm thinner, or 5.5% of its thickness. Most of this loss arises because the decaying terms run down while oxygen is still scarce. If the clocks advanced with the oxygen dose instead, the filling would act as a plain delay of $t_f$ and cost only $0.5\times0.78\approx0.4$ nm. In dry oxygen $B/A$ also rises less than linearly with pressure, so $A$ is not strictly constant during filling; with $A$ proportional to the 0.2 to 0.3 power of pressure, numerical integration gives a loss of 1.2 to 1.1 nm instead of 1.4 nm.

Q: And the other things you left out? I doubt that your 26.0 nm deserves its last digit.

A: As a prediction for a particular furnace, it does not. The parameters are meant to lie in the regime of dry oxidation near 1273 K, with minutes-long decay times and a starting film of about the thickness of a native oxide. I know of none that is far from typical, but they are rough, and fits to different data can divide the growth differently among $A$, $B$ and the decaying terms. The assumptions that real wafers and furnaces break can be sized for the same 20 min run:

- Temperature. Let each coefficient vary as $\exp(-E/k_BT)$, with $k_B$ the Boltzmann constant and rough energies $E$ of 2.2 eV for $B$ and both $K_j$, and 1.8 eV for $B/A$. Let the decay times shorten on heating, with $E=-1.4$ eV for $\tau_1$ and $-1.9$ eV for $\tau_2$. A furnace 5 K too hot then gives 1.1 nm more oxide, about 4%. This figure depends on the assumed energies. With the others unchanged, 1.23 eV for $B$ and 2.0 eV for $B/A$ give 1.5 nm, and 1.68 and 3.2 eV give 2.3 nm, about 9%.
- Crystal face. Another face can have a larger reaction rate. Raising $B/A$ by a rough factor of 1.7, with $B$ and each $K_j/A$ fixed, adds 7.6 nm.
- Heavy doping. This can also speed the reaction, by an amount that depends on the dopant and the temperature. A rough factor of 2 in $B/A$, with the same quantities fixed, adds 10.2 nm.

The last two are much the largest of these changes, so parameters for lightly doped Si(100) should not be carried to other wafers without a new calibration. The sizes depend on the assumed factors and on holding $K_j/A$ fixed; holding each $K_j$ fixed instead gives 12.8 and 17.1 nm.

Q: One assumption remains from your first answer. You took the oxygen flux to be the same throughout a film that is growing, with a rate that changes within a minute or so.

A: That requires oxygen to cross the film much faster than the growth conditions change. From $B=2DC_0/N$ we have $D=BN/(2C_0)$. Each SiO₂ unit takes up one O₂ molecule, so a density of 2.2 g/cm³ and a molar mass of 60.08 g/mol give $N=2.2\times10^{22}$ cm⁻³. With a rough dissolved concentration $C_0=5\times10^{16}$ cm⁻³,

$$D=\frac{250\times2.2\times10^{22}}{2\times5\times10^{16}}\approx5.5\times10^7\ \text{nm}^2/\text{min}.$$

The diffusion time across 26 nm is about $X^2/(2D)=6\times10^{-6}$ min, far below $\tau_1=1.2$ min. Even a large error in $C_0$ would leave the steady-flux assumption safe here. This does not explain the decaying terms; it shows that the time oxygen needs to cross the film is far too short to be their cause.
